# Half-filled square and honeycomb lattice energies as benchmarks for zone integration: a numerical check

```python
# Half-filled nearest-neighbour tight-binding band energy per site, spin 2, unit t = 1.
# Claims: square E0 = -16/pi^2; honeycomb E0 = -<|1+exp(ik1)+exp(ik2)|> = -1.5746;
# error laws of the N x N Gamma-centred mesh sum, Fermi-Dirac smearing (width sigma,
# energy E, free energy F = E - sigma S), linear triangle method, 2D Bloechl correction.
# g = density of states per site and spin, mu = chemical potential, h = 2 pi / N.
import numpy as np, sympy as sp, mpmath as mp
from scipy.integrate import quad
from scipy.special import ellipk, ellipe, expit, entr, j0
pi = np.pi
mp.mp.dps = 25

def mesh(N):
    k = 2*pi*np.arange(N)/N
    return np.meshgrid(k, k, indexing="ij")
def bands_sq(N):
    a, b = mesh(N)
    return [-2*(np.cos(a) + np.cos(b))]
def bands_hc(N):
    a, b = mesh(N)
    f = np.abs(1 + np.exp(1j*a) + np.exp(1j*b))
    return [-f, f]
def mesh_sum(bands):
    return 2*np.mean(np.minimum(np.array(bands), 0.0))
def mesh_formula_sq(N):
    return -8/N**2*(1/np.tan(pi/N)**2 + 1/np.sin(pi/N)**2)

# ---- exact square value
x, y = sp.symbols("x y")
diamond = sp.integrate(sp.integrate(-2*(sp.cos(x)+sp.cos(y)), (y, 0, sp.pi-x)), (x, 0, sp.pi))
assert sp.simplify(2*4*diamond/(4*sp.pi**2) + 16/sp.pi**2) == 0
E0_sq = -16/pi**2
g_sq = lambda e: ellipk(1 - e*e/16)/(2*pi**2)
assert abs(2*quad(g_sq, 0, 4)[0] - 1) < 1e-7
assert abs(2*quad(lambda e: e*e*g_sq(e), 0, 4)[0] - np.mean(bands_sq(8)[0]**2)) < 1e-7
assert abs(-2*quad(lambda e: e*g_sq(e), 0, 4)[0] - E0_sq) < 1e-7
assert abs(g_sq(1e-2)/(np.log(16/1e-2)/(2*pi**2)) - 1) < 1e-5

# ---- honeycomb value
for r in (0.6, 1.7):
    direct = quad(lambda th: abs(r + np.exp(1j*th)), 0, pi)[0]/pi
    assert abs(direct - 2/pi*(1+r)*ellipe(4*r/(1+r)**2)) < 1e-9
def ring(a):
    r = 2*mp.cos(a/2)
    return mp.re(2/mp.pi*(1+r)*mp.ellipe(1 - ((1-r)/(1+r))**2))
I1 = mp.quad(ring, [0, 2*mp.pi/3])/mp.pi
I2 = mp.quad(ring, [2*mp.pi/3, mp.pi])/mp.pi
W = I1 + I2
third = mp.mpf(1)/3
W_gamma = (3*mp.cbrt(2)/16*mp.gamma(third)**6 + 27*mp.cbrt(4)/4*mp.gamma(2*third)**6)/mp.pi**4
assert abs(W - W_gamma) < 1e-15
E0_hc = -float(W)
E_extrap = (8*mesh_sum(bands_hc(600)) - mesh_sum(bands_hc(300)))/7
assert abs(E_extrap - E0_hc) < 1e-10
rms_sq = np.sqrt(np.mean(bands_sq(8)[0]**2)); rms_hc = np.sqrt(np.mean(bands_hc(8)[0]**2))
assert abs(rms_hc**2 - 3) < 1e-12 and -E0_sq < rms_sq and -E0_hc < rms_hc

# ---- real-space periodic clusters
def cluster(N, kind):
    idx = lambda i, j: (i % N)*N + j % N
    n = N*N*(1 if kind == "sq" else 2)
    H = np.zeros((n, n))
    for i in range(N):
        for j in range(N):
            if kind == "sq":
                nb = [idx(i+1, j), idx(i, j+1)]
            else:
                nb = [N*N+idx(i, j), N*N+idx(i-1, j), N*N+idx(i, j-1)]
            for q in nb:
                H[idx(i, j), q] -= 1; H[q, idx(i, j)] -= 1
    w = np.linalg.eigvalsh(H)
    assert np.allclose(w, -w[::-1], atol=1e-10)
    return 2*w[:n//2].sum()/n
for N in (10, 12):
    assert abs(cluster(N, "sq") - mesh_formula_sq(N)) < 1e-11
    assert abs(cluster(N, "hc") - mesh_sum(bands_hc(N))) < 1e-11

# ---- honeycomb mesh law
q1, q2 = 1.3e-4, -0.4e-4
fK = abs(1 + np.exp(1j*(2*pi/3+q1)) + np.exp(1j*(-2*pi/3+q2)))
assert abs(fK**2/(q1*q1+q2*q2-q1*q2) - 1) < 1e-3
s, r = 0.5, 1.5
ft = 2*pi*quad(lambda q: q*q*np.exp(-s*q)*j0(q*r), 0, 100, limit=400)[0]
assert abs(ft - 2*pi*(2*s*s-r*r)/(s*s+r*r)**2.5) < 1e-7
R = 400
n1, n2 = np.meshgrid(np.arange(-470, 471), np.arange(-470, 471))
Q = (n1*n1+n1*n2+n2*n2).astype(float)
Z = np.sum(Q[(Q > 0) & (Q <= R*R)]**-1.5) + 4*pi/np.sqrt(3)/R
Z_zeta = float(6*mp.zeta(1.5)*3**-1.5*(mp.zeta(1.5, third) - mp.zeta(1.5, 2*third)))
assert abs(Z - Z_zeta) < 2e-5
c_on = 3*Z/(4*pi); c_off = c_on*(1/np.sqrt(3) - 1)/2
scaled = lambda N: (mesh_sum(bands_hc(N)) - E0_hc)*N**3
c300 = scaled(300)
assert abs(c300/c_on - 1) < 1e-3
c_off_num = (400*scaled(400) - 202*scaled(202))/198   # removes 1/N term, same N mod 3
assert abs(c_off_num/c_off - 1) < 2e-3

# ---- Fermi-Dirac smearing from occupations and entropy
def smear(bands, sigma):
    e = np.array(bands); f = expit(-e/sigma)
    assert abs(2*np.mean(f) - 1) < 1e-12
    E = 2*np.mean(e*f)
    return E, E - sigma*2*np.mean(entr(f) + entr(expit(e/sigma)))
eta1 = float(mp.diff(mp.altzeta, 2)); C = float(mp.euler) - 12*eta1/pi**2
mel = mp.quad(lambda u: -mp.log(u)*mp.log(1+mp.exp(-u)), [0, 1, 10, 80])
assert abs(float(mel) - C*pi**2/12) < 1e-10
z3 = float(mp.zeta(3)); cF = np.sqrt(3)*z3/pi
law_sq = lambda sg: (sg*sg/6*(np.log(16/sg)+C-1), -sg*sg/6*(np.log(16/sg)+C))
law_hc = lambda sg: (2*cF*sg**3, -cF*sg**3)
bs, bh = bands_sq(900), bands_hc(900)
sm = {sg: (smear(bs, sg), smear(bh, sg)) for sg in (0.1, 0.02)}
(Es, Fs), (Eh, Fh) = sm[0.02]
assert abs(smear(bands_sq(1000), 0.02)[0] - Es) < 1e-10
assert abs((Es-E0_sq)/law_sq(0.02)[0] - 1) < 1e-3 and abs((Fs-E0_sq)/law_sq(0.02)[1] - 1) < 1e-3
assert abs(((Es+Fs)/2-E0_sq)/(-0.02**2/12) - 1) < 5e-3
assert abs((Eh-E0_hc)/law_hc(0.02)[0] - 1) < 5e-3 and abs((Fh-E0_hc)/law_hc(0.02)[1] - 1) < 5e-3
assert abs((Eh+2*Fh)/3 - E0_hc) < 0.01*abs((Eh+Fh)/2 - E0_hc)

# ---- linear triangle method
def one_triangle(c, mu):
    e1, e2, e3 = np.sort(c, axis=0)
    mean = (e1+e2+e3)/3
    n = (mu >= e3)*1.0; en = n*mean; D = np.zeros_like(n)
    m = (mu > e1) & (mu < e2)
    den = ((e2-e1)*(e3-e1))[m]; d = mu - e1[m]
    n[m] = d*d/den; en[m] = n[m]*(e1[m]+2*mu)/3; D[m] = 2*d/den
    m = (mu >= e2) & (mu < e3)
    den = ((e3-e1)*(e3-e2))[m]; d = e3[m] - mu
    n[m] = 1 - d*d/den; en[m] = mean[m] - d*d/den*(e3[m]+2*mu)/3; D[m] = 2*d/den
    return n, en, D, (e1-e2)**2 + (e2-e3)**2 + (e1-e3)**2
cor = np.array([[-1.0], [0.37], [1.9]])
u, v = np.meshgrid((np.arange(1200)+0.5)/1200, (np.arange(1200)+0.5)/1200)
fold = u + v > 1
lin = cor[0] + (cor[1]-cor[0])*np.where(fold, 1-u, u) + (cor[2]-cor[0])*np.where(fold, 1-v, v)
for mu in (-0.21, 0.93):
    n, en, D, _ = one_triangle(cor, mu)
    assert abs(n[0]-np.mean(lin < mu)) < 2e-3 and abs(en[0]-np.mean(lin*(lin < mu))) < 2e-3
    fd = (one_triangle(cor, mu+1e-5)[0] - one_triangle(cor, mu-1e-5)[0])/2e-5
    assert abs(fd[0]-D[0]) < 1e-8
def triangle(bands, mu):
    # returns electrons per site, energy, g, Bloechl correction (D averaged over mu +- 0)
    c = []
    for e in bands:
        e11 = np.roll(e, (-1, -1), (0, 1))
        c += [np.array([e, np.roll(e, -1, ax), e11]).reshape(3, -1) for ax in (0, 1)]
    c = np.concatenate(c, axis=1)
    n, en, _, sq = one_triangle(c, mu)
    D = (one_triangle(c, mu+1e-9)[2] + one_triangle(c, mu-1e-9)[2])/2
    return 2*n.mean(), 2*en.mean(), D.mean(), -2*np.mean(D*sq)/24
for N in (6, 10, 12, 24, 48):
    n, E, _, dB = triangle(bands_sq(N), 0.0)
    assert abs(n-1) < 1e-12 and abs(mesh_sum(bands_sq(N)) - mesh_formula_sq(N)) < 1e-12
    assert abs(E - mesh_formula_sq(N) - 8/(3*N*N)) < 1e-12
    assert abs(dB + 16/(3*N*N)) < 1e-9
assert abs((E+dB-E0_sq)/(-16*pi**2/(15*48**4)) - 1) < 5e-3
for N in (12, 25):
    n, E, _, dB = triangle(bands_hc(N), 0.0)
    assert abs(n-1) < 1e-12 and abs(E-mesh_sum(bands_hc(N))) < 1e-12 and abs(dB) < 1e-9
mu, N = -1.0, 480
n_ex = 2*quad(g_sq, -4, mu, epsabs=1e-13)[0]
E_ex = 2*quad(lambda e: e*g_sq(e), -4, mu, epsabs=1e-13)[0]
n, E, g, dB = triangle(bands_sq(N), mu)
dOm = (E-mu*n) - (E_ex-mu*n_ex); dOm_law = -(2*pi/N)**2/12*E_ex
assert abs(g/g_sq(mu) - 1) < 1e-2
assert abs(dOm/dOm_law - 1) < 0.03 and abs(dOm+dB) < 0.05*abs(dOm)

# ---- output
print("model t = 1; all energies per site incl. spin, in units of t")
print(f"square E0 = -16/pi^2 = {E0_sq:.10f} t; rms bound {rms_sq:.6f} t")
print(f"honeycomb integral pieces r>1, r<1: {float(I1):.10f}, {float(I2):.10f} t")
print(f"honeycomb E0 (elliptic) = -{mp.nstr(W, 16)} t; rms bound {rms_hc:.6f} t")
print(f"honeycomb E0 (Gamma form) = -{mp.nstr(W_gamma, 16)} t")
print(f"honeycomb E0 (mesh 300,600 extrapolated) = {E_extrap:.11f} t")
print(f"lattice sum Z = {Z:.5f} (direct), {Z_zeta:.5f} (zeta product)")
print(f"hc mesh coefficient 3|N: law {c_on:.4f} t, N=300 gives {c300:.4f} t")
print(f"hc mesh coefficient other N: law {c_off:.4f} t, numerical {c_off_num:.4f} t")
print(f"square coefficients 8/3 = {8/3:.4f}, 16/3 = {16/3:.4f}, 16pi^2/15 = {16*pi**2/15:.4f} t")
for N in (12, 24, 48):
    _, E, _, dB = triangle(bands_sq(N), 0.0); Em = mesh_sum(bands_sq(N))
    print(f"sq N={N}: mesh {Em:.8f}, triangle {E:.8f}, corrected {E+dB:.8f} t")
    print(f"sq N={N} errors: {Em-E0_sq:+.3e}, {E-E0_sq:+.3e}, {E+dB-E0_sq:+.3e} t")
for N in (12, 24, 25, 48):
    Em = mesh_sum(bands_hc(N)); cc = c_on if N % 3 == 0 else c_off
    print(f"hc N={N}: mesh=triangle {Em:.8f}, error {Em-E0_hc:+.3e}, law {cc/N**3:+.3e} t")
print(f"eta'(2) = {eta1:.6f}, C = {C:.6f}, zeta(3) = {z3:.6f}")
print(f"hc DOS slope = {1/(np.sqrt(3)*pi):.6f} /t^2, sqrt3 zeta(3)/pi = {cF:.6f}")
for sg in (0.1, 0.02):
    (Es, Fs), (Eh, Fh) = sm[sg]
    print(f"sigma = {sg} t, N=900, L = ln(16t/sigma) = {np.log(16/sg):.5f}")
    print(f" sq E-E0 {Es-E0_sq:+.4e} (law {law_sq(sg)[0]:+.4e}) t")
    print(f" sq F-E0 {Fs-E0_sq:+.4e} (law {law_sq(sg)[1]:+.4e}) t")
    print(f" sq (E+F)/2-E0 {(Es+Fs)/2-E0_sq:+.4e} (law {-sg*sg/12:+.4e}) t")
    print(f" hc E-E0 {Eh-E0_hc:+.4e} (law {law_hc(sg)[0]:+.4e}) t")
    print(f" hc F-E0 {Fh-E0_hc:+.4e} (law {law_hc(sg)[1]:+.4e}) t")
    print(f" hc (E+F)/2-E0 {(Eh+Fh)/2-E0_hc:+.3e}, (E+2F)/3-E0 {(Eh+2*Fh)/3-E0_hc:+.3e} t")
Es, Fs = smear(bands_sq(24), 0.1); Eh, Fh = smear(bands_hc(24), 0.1)
print(f"sigma=0.1 t, N=24 sq: E {Es:.6f}, F {Fs:.6f}, (E+F)/2 error {(Es+Fs)/2-E0_sq:+.3e} t")
print(f"sigma=0.1 t, N=24 hc: E {Eh:.6f}, F {Fh:.6f}, (E+2F)/3 error {(Eh+2*Fh)/3-E0_hc:+.3e} t")
_, _, g, dB = triangle(bands_sq(480), -1.0)
print(f"sq mu=-1 t: n = {n_ex:.6f}, E = {E_ex:.6f} t, g = {g_sq(-1.0):.5f} /t (triangle {g:.5f})")
print(f"sq mu=-1 t, N=480: Omega error {dOm:.4e}, law {dOm_law:.4e}, corrected {dOm+dB:+.1e} t")
print("ALL CHECKS PASSED")
```

It prints:

```
model t = 1; all energies per site incl. spin, in units of t
square E0 = -16/pi^2 = -1.6211389383 t; rms bound 2.000000 t
honeycomb integral pieces r>1, r<1: 1.2110176843, 0.3635795532 t
honeycomb E0 (elliptic) = -1.574597237551894 t; rms bound 1.732051 t
honeycomb E0 (Gamma form) = -1.574597237551894 t
honeycomb E0 (mesh 300,600 extrapolated) = -1.57459723755 t
lattice sum Z = 11.03418 (direct), 11.03418 (zeta product)
hc mesh coefficient 3|N: law 2.6342 t, N=300 gives 2.6341 t
hc mesh coefficient other N: law -0.5567 t, numerical -0.5567 t
square coefficients 8/3 = 2.6667, 16/3 = 5.3333, 16pi^2/15 = 10.5276 t
sq N=12: mesh -1.60313369, triangle -1.58461517, corrected -1.62165221 t
sq N=12 errors: +1.801e-02, +3.652e-02, -5.133e-04 t
sq N=24: mesh -1.61654113, triangle -1.61191150, corrected -1.62117076 t
sq N=24 errors: +4.598e-03, +9.227e-03, -3.182e-05 t
sq N=48: mesh -1.61998352, triangle -1.61882611, corrected -1.62114092 t
sq N=48 errors: +1.155e-03, +2.313e-03, -1.985e-06 t
hc N=12: mesh=triangle -1.57309532, error +1.502e-03, law +1.524e-03 t
hc N=24: mesh=triangle -1.57440745, error +1.898e-04, law +1.906e-04 t
hc N=25: mesh=triangle -1.57463897, error -4.173e-05, law -3.563e-05 t
hc N=48: mesh=triangle -1.57457344, error +2.379e-05, law +2.382e-05 t
eta'(2) = 0.101317, C = 0.454029, zeta(3) = 1.202057
hc DOS slope = 0.183776 /t^2, sqrt3 zeta(3)/pi = 0.662729
sigma = 0.1 t, N=900, L = ln(16t/sigma) = 5.07517
 sq E-E0 +7.5537e-03 (law +7.5487e-03) t
 sq F-E0 -9.2172e-03 (law -9.2153e-03) t
 sq (E+F)/2-E0 -8.3175e-04 (law -8.3333e-04) t
 hc E-E0 +1.3979e-03 (law +1.3255e-03) t
 hc F-E0 -6.7940e-04 (law -6.6273e-04) t
 hc (E+F)/2-E0 +3.592e-04, (E+2F)/3-E0 +1.302e-05 t
sigma = 0.02 t, N=900, L = ln(16t/sigma) = 6.68461
 sq E-E0 +4.0926e-04 (law +4.0924e-04) t
 sq F-E0 -4.7591e-04 (law -4.7591e-04) t
 sq (E+F)/2-E0 -3.3329e-05 (law -3.3333e-05) t
 hc E-E0 +1.0622e-05 (law +1.0604e-05) t
 hc F-E0 -5.3064e-06 (law -5.3018e-06) t
 hc (E+F)/2-E0 +2.658e-06, (E+2F)/3-E0 +3.077e-09 t
sigma=0.1 t, N=24 sq: E -1.612410, F -1.630075, (E+F)/2 error -1.033e-04 t
sigma=0.1 t, N=24 hc: E -1.573194, F -1.575276, (E+2F)/3 error +1.525e-05 t
sq mu=-1 t: n = 0.616625, E = -1.454530 t, g = 0.14191 /t (triangle 0.14188)
sq mu=-1 t, N=480: Omega error 2.0769e-05, law 2.0769e-05, corrected -2.6e-09 t
ALL CHECKS PASSED
```
